# Extrapolating electromigration life from 300 C to 105 C with Black's equation: test program

```python
"""Electromigration life: from an accelerated test to conditions of use.

Result under test: Black's equation t50 = A j**(-n) exp(Ea/(k T)), with n = 2
and Ea = 0.9 eV, gives a life about 300,000 times longer at 105 C and j/5
than at 300 C and j.
Symbols: t50 median life, j current density, T absolute temperature,
Ea activation energy, k Boltzmann constant, A a constant of the line.

Independent road: the thermal factor comes from integrating a Boltzmann energy
distribution; the current factor comes from solving the stress equation
  ds/dt = d/dx[kappa (ds/dx + G)], zero flux at both ends,
with s tensile stress, G = e Z rho j / Omega the electron-wind drive and
kappa = D B Omega/(k T) the stress diffusivity. A void forms at a threshold s,
and the life is taken as the time to form it, without any time for growth.
The charge number Z is taken as independent of temperature.
Units in the stress model: micrometre, hour, MPa.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm

k_ev = const.k / const.e
activation = 0.9                      # eV
exponent = 2
temp_test = const.convert_temperature(300.0, "Celsius", "Kelvin")
temp_use = const.convert_temperature(105.0, "Celsius", "Kelvin")
j_test = 2.0                          # MA/cm2
j_use = j_test / 5
life_test = 100.0                     # h, chosen median life in the test
hours_per_year = const.Julian_year / const.hour


def black_gain(ea=activation, n=exponent, t_hot=temp_test, t_cool=temp_use):
    """Life at use divided by life in the test, from Black's equation."""
    return (j_test / j_use)**n * np.exp(ea / k_ev * (1 / t_cool - 1 / t_hot))


current_factor = (j_test / j_use)**exponent
thermal_factor = black_gain(n=0)
gain = black_gain()
assert 2.9e5 < gain < 3.1e5


# Thermal factor from the energy distribution of a classical oscillator
def fraction_above(barrier, temperature):
    kt = k_ev * temperature

    def density(energy):
        return np.exp(-energy / kt) / kt

    return quad(density, barrier, barrier + 50 * kt, epsabs=0, limit=200)[0]


fraction_test = fraction_above(activation, temp_test)
fraction_use = fraction_above(activation, temp_use)
thermal_from_integral = fraction_test / fraction_use
assert abs(thermal_from_integral / thermal_factor - 1) < 1e-6


# Stress at the cathode end of a line, solved by finite volumes and modes
def cathode_modes(length, cells):
    dx = length / cells
    mass = np.full(cells + 1, dx)
    mass[[0, -1]] = dx / 2
    stiff = (np.diag(np.full(cells + 1, 2.0))
             - np.diag(np.ones(cells), 1) - np.diag(np.ones(cells), -1)) / dx
    stiff[0, 0] = stiff[-1, -1] = 1 / dx
    root = np.sqrt(mass)
    rates, vectors = np.linalg.eigh(stiff / np.outer(root, root))
    drive = np.zeros(cells + 1)
    drive[0], drive[-1] = 1 / root[0], -1 / root[-1]
    weights = vectors[0] * (vectors.T @ drive) / root[0]
    # The uniform mode is not driven, because the number of atoms is conserved
    return rates[1:], weights[1:] / rates[1:]


long_line = 200.0                     # micrometre
rates, weights = cathode_modes(long_line, 800)


def time_to_void(kappa, wind, threshold):
    def excess(log_time):
        growth = -np.expm1(-rates * kappa * np.exp(log_time))
        return wind * np.sum(weights * growth) - threshold
    return np.exp(brentq(excess, np.log(1e-3), np.log(1e12), xtol=1e-10))


charge_number = 1.0
atom_volume = 0.0118                  # nm3, copper, rough
rho_test = 4.5                        # microohm cm at 300 C, narrow line
rho_slope = 0.0068                    # microohm cm per K, rough
rho_use = rho_test - rho_slope * (temp_test - temp_use)
threshold = 40.0                      # MPa


def wind_drive(rho, j):
    """Stress gradient in MPa per micrometre."""
    force = const.e * charge_number * (rho * 1e-8) * (j * 1e10)
    return force / (atom_volume * 1e-27) * 1e-12


wind_test = wind_drive(rho_test, j_test)
wind_slow = wind_drive(rho_test, j_use)
wind_use = wind_drive(rho_use, j_use)
kappa_test = np.pi * threshold**2 / (4 * wind_test**2 * life_test)
kappa_use = kappa_test * (temp_test / temp_use) / thermal_from_integral

solved_test = time_to_void(kappa_test, wind_test, threshold)
solved_slow = time_to_void(kappa_test, wind_slow, threshold)
solved_cool = time_to_void(kappa_use, wind_slow, threshold)
solved_use = time_to_void(kappa_use, wind_use, threshold)
# One percent allows for the finite grid spacing
assert abs(solved_test / life_test - 1) < 0.01
assert abs(solved_slow / solved_test / current_factor - 1) < 0.01
temperature_prefactor = temp_use / temp_test
resistivity_factor = (rho_test / rho_use)**2
assert abs(solved_cool / solved_test / (gain * temperature_prefactor) - 1) < 0.01
combined = temperature_prefactor * resistivity_factor
assert abs(solved_use / solved_test / (gain * combined) - 1) < 0.01

# Residual tension brings the line closer to the threshold at the start
residual = 10.0                       # MPa
residual_factor = (1 - residual / threshold)**2
solved_residual = time_to_void(kappa_use, wind_use, threshold - residual)
assert abs(solved_residual / solved_use / residual_factor - 1) < 0.01

# Thermal mismatch if no stress relaxed after cooling from 300 C
modulus = 20.0                        # GPa, effective, rough
expansion_gap = 14e-6                 # per K, copper minus silicon, rough
mismatch = 3 * expansion_gap * (temp_test - temp_use) * modulus * 1e3
assert mismatch > threshold

# Short lines: the end stress saturates
critical_test = 2 * threshold / wind_test
critical_use = 2 * threshold / wind_use
for critical, wind in ((critical_test, wind_test), (critical_use, wind_use)):
    limit = wind * np.sum(cathode_modes(critical, 100)[1])
    assert abs(limit / threshold - 1) < 1e-6
short_line = 40.0                     # micrometre
short_sum = np.sum(cathode_modes(short_line, 100)[1])
short_test, short_use = wind_test * short_sum, wind_use * short_sum
assert short_use < threshold < short_test

# Joule heating through a cylindrical oxide shell
radius, outer, conductivity = 0.1, 1.0, 1.2   # micrometre, micrometre, W/(m K)
power = (j_test * 1e10)**2 * rho_test * 1e-8 * np.pi * (radius * 1e-6)**2
shell = quad(lambda r: 1 / (2 * np.pi * r * conductivity), radius, outer)[0]
assert abs(shell / (np.log(outer / radius) / (2 * np.pi * conductivity)) - 1) < 1e-8
heating_test = power * shell
heating_use = heating_test * (j_use / j_test)**2 * rho_use / rho_test
heated_gain = black_gain(t_hot=temp_test + heating_test,
                         t_cool=temp_use + heating_use)

# Early failures in a lognormal population
spread, early_fraction = 0.5, 1e-9
quantile = norm.ppf(early_fraction)
early_factor = np.exp(spread * quantile)


def lognormal_density(t):
    return (np.exp(-np.log(t)**2 / (2 * spread**2))
            / (t * spread * np.sqrt(2 * np.pi)))


failed = quad(lognormal_density, early_factor * 1e-3, early_factor,
              epsabs=0, limit=400)[0]
assert abs(failed / early_fraction - 1) < 1e-5

life_use = life_test * gain
gain_low, gain_high = black_gain(ea=0.85), black_gain(ea=0.95)
gain_growth = black_gain(n=1)

print(f"Test temperature: {temp_test:.2f} K")
print(f"Use temperature: {temp_use:.2f} K")
print(f"Current density, test and use: {j_test:.1f}, {j_use:.1f} MA/cm2")
print(f"Boltzmann constant: {k_ev:.6e} eV/K")
print(f"Ea/k: {activation / k_ev:.1f} K")
print(f"1/T at use: {1 / temp_use:.7f} 1/K")
print(f"1/T in test: {1 / temp_test:.7f} 1/K")
print(f"Difference of 1/T: {1 / temp_use - 1 / temp_test:.4e} 1/K")
print(f"Thermal exponent: {np.log(thermal_factor):.4f}")
print(f"Thermal factor, formula: {thermal_factor:.0f}")
print(f"Thermal factor, integrated: {thermal_from_integral:.0f}")
print(f"Fraction above barrier, test: {fraction_test:.3e}")
print(f"Fraction above barrier, use: {fraction_use:.3e}")
print(f"Current factor, formula: {current_factor:.2f}")
print(f"Current factor, solved: {solved_slow / solved_test:.2f}")
print(f"Life gain, Black's equation: {gain:.0f}")
print(f"Median life in test: {life_test:.0f} h")
print(f"Median life at use: {life_use:.3e} h")
print(f"Median life at use: {life_use / hours_per_year:.0f} years")
print(f"Lognormal spread, assumed equal in test and use: {spread:.2f}")
print(f"Early fraction: {early_fraction:.0e}, quantile {quantile:.3f}")
print(f"Early life / median life: {early_factor:.4f}")
print(f"Early life at use: {life_use * early_factor / hours_per_year:.0f} years")
print(f"Gain with Ea = 0.85 eV: {gain_low:.0f}")
print(f"Gain with Ea = 0.95 eV: {gain_high:.0f}")
print(f"Gain with n = 1: {gain_growth:.0f}")
print(f"Resistivity, test and use: {rho_test:.2f}, {rho_use:.2f} microohm cm")
print(f"Resistivity slope: {rho_slope:.4f} microohm cm/K")
print(f"Atomic volume: {atom_volume:.4f} nm3; charge number {charge_number:.0f}")
print(f"Wind drive G, test: {wind_test:.2f} MPa/um")
print(f"Wind drive G, use: {wind_use:.2f} MPa/um")
print(f"kappa in test, set from test life: {kappa_test:.4f} um2/h")
print(f"Void threshold: {threshold:.0f} MPa")
print(f"Life in test, solved: {solved_test:.2f} h")
print(f"Extra factor from T in kappa: {temperature_prefactor:.3f}")
print(f"Extra factor from resistivity, Z fixed: {resistivity_factor:.3f}")
print(f"Both extra factors: {combined:.3f}")
print(f"Life gain, stress model with Z fixed, solved: {solved_use / solved_test:.0f}")
print(f"Residual tension: {residual:.0f} MPa, life factor {residual_factor:.3f}")
print(f"Expansion mismatch: {expansion_gap * 1e6:.0f} ppm/K")
print(f"Effective modulus: {modulus:.0f} GPa")
print(f"Unrelaxed mismatch stress at use: {mismatch:.0f} MPa")
print(f"Critical line length, test: {critical_test:.1f} um")
print(f"Critical line length, use: {critical_use:.1f} um")
print(f"Final stress, {short_line:.0f} um line, test: {short_test:.0f} MPa")
print(f"Final stress, {short_line:.0f} um line, use: {short_use:.1f} MPa")
print(f"Line radius, oxide shell radius: {radius:.1f}, {outer:.1f} um")
print(f"Oxide thermal conductivity: {conductivity:.1f} W/(m K)")
print(f"Joule heating, test: {heating_test:.3f} K")
print(f"Joule heating, use: {heating_use:.4f} K")
print(f"Change of gain by Joule heating: {100 * (heated_gain / gain - 1):.2f} %")
print("checks complete")
```

It prints:

```
Test temperature: 573.15 K
Use temperature: 378.15 K
Current density, test and use: 2.0, 0.4 MA/cm2
Boltzmann constant: 8.617333e-05 eV/K
Ea/k: 10444.1 K
1/T at use: 0.0026445 1/K
1/T in test: 0.0017447 1/K
Difference of 1/T: 8.9971e-04 1/K
Thermal exponent: 9.3966
Thermal factor, formula: 12048
Thermal factor, integrated: 12048
Fraction above barrier, test: 1.220e-08
Fraction above barrier, use: 1.012e-12
Current factor, formula: 25.00
Current factor, solved: 24.98
Life gain, Black's equation: 301191
Median life in test: 100 h
Median life at use: 3.012e+07 h
Median life at use: 3436 years
Lognormal spread, assumed equal in test and use: 0.50
Early fraction: 1e-09, quantile -5.998
Early life / median life: 0.0498
Early life at use: 171 years
Gain with Ea = 0.85 eV: 178700
Gain with Ea = 0.95 eV: 507643
Gain with n = 1: 60238
Resistivity, test and use: 4.50, 3.17 microohm cm
Resistivity slope: 0.0068 microohm cm/K
Atomic volume: 0.0118 nm3; charge number 1
Wind drive G, test: 12.22 MPa/um
Wind drive G, use: 1.72 MPa/um
kappa in test, set from test life: 0.0842 um2/h
Void threshold: 40 MPa
Life in test, solved: 100.09 h
Extra factor from T in kappa: 0.660
Extra factor from resistivity, Z fixed: 2.010
Both extra factors: 1.326
Life gain, stress model with Z fixed, solved: 399074
Residual tension: 10 MPa, life factor 0.562
Expansion mismatch: 14 ppm/K
Effective modulus: 20 GPa
Unrelaxed mismatch stress at use: 164 MPa
Critical line length, test: 6.5 um
Critical line length, use: 46.4 um
Final stress, 40 um line, test: 244 MPa
Final stress, 40 um line, use: 34.5 MPa
Line radius, oxide shell radius: 0.1, 1.0 um
Oxide thermal conductivity: 1.2 W/(m K)
Joule heating, test: 0.173 K
Joule heating, use: 0.0049 K
Change of gain by Joule heating: 0.51 %
checks complete
```
